# Counting Alternating Switching Bands of a Perpendicular-Polarizer Device Before Bisection: test program

```python
"""
Result under test: for an in-plane magnet driven by a perpendicular polarizer,
the final state alternates with pulse duration. The number N of half turns at
trapping is nondecreasing in duration while m_z > 0 during the pulse, so
N(t_max) counts ALL switching boundaries, and each is bisected by N >= k.

Symbols (reduced units: field H_d = (Nz-Ny)*Ms, time 1/(gamma*mu0*H_d)):
  m      unit magnetization, easy axis x, hard axis z, polarizer +z
  a      spin-torque amplitude        hk     in-plane anisotropy
  alpha  Gilbert damping              u, phi artanh(m_z), unwrapped azimuth
  eps    thermal energy / (mu0*H_d*Ms*volume)
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq
from scipy.special import elliprd

# ---------- device: rough typical values for a cobalt free layer ----------
Ms, thick, long_ax, short_ax = 1.4e6, 3e-9, 110e-9, 80e-9
alpha, eta, temperature = 0.03, 0.35, 300.0
gamma = const.physical_constants["electron gyromag. ratio"][0]
semi = np.array([long_ax, short_ax, thick]) / 2


# Factors of an ellipsoid with the layer's three axes. A flat elliptical disc of
# this size has Ny - Nx about 1.7 times larger, so its in-plane anisotropy field,
# threshold currents and energy barrier are higher by about the same factor.
def demag(i):
    others = [semi[j]**2 for j in range(3) if j != i]
    return semi.prod() / 3 * elliprd(others[0], others[1], semi[i]**2)


Nx, Ny, Nz = (demag(i) for i in range(3))
assert abs(Nx + Ny + Nz - 1) < 1e-10
Hd = (Nz - Ny) * Ms
hk = (Ny - Nx) / (Nz - Ny)
time_unit = 1 / (gamma * const.mu_0 * Hd)
ps = 1e-12 / time_unit                       # one picosecond, reduced
J_unit = 2 * const.e * const.mu_0 * Ms * Hd * thick / (const.hbar * eta)
volume = np.pi / 4 * long_ax * short_ax * thick
eps = const.k * temperature / (const.mu_0 * Hd * Ms * volume)
a_static = hk / 2
STEP = 0.25


def rk4(f, s, y, h):
    k1 = f(s, y)
    k2 = f(s + h / 2, y + h / 2 * k1)
    k3 = f(s + h / 2, y + h / 2 * k2)
    k4 = f(s + h, y + h * k3)
    return y + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)


# ---------- reduced equations in (u, phi) and the half-turn count ----------
def rates(y, a):
    mz = np.tanh(y[0])
    A = a + 0.5 * hk * np.sin(2 * y[1])
    B = 1 + hk * np.cos(y[1])**2
    return np.array([A - alpha * mz * B, -mz * B - alpha * A]) / (1 + alpha**2)


def energy(y):
    mz2 = np.tanh(y[0])**2
    return 0.5 * mz2 - 0.5 * hk * (1 - mz2) * np.cos(y[1])**2


def half_turns(a, t, ramp=0.0, lam=0.0):
    """N after a pulse; ramp = edge time, lam = torque asymmetry."""
    a, t, ramp, lam = np.broadcast_arrays(np.atleast_1d(a), t, ramp, lam)
    length = t + ramp
    n = int(np.ceil(length.max() / STEP)) + 1
    h = length / n
    safe = np.where(ramp > 0, ramp, 1.0)

    def driven(s, y):
        edge = np.clip(np.minimum(s, length - s) / safe, 0, 1)
        shape = np.where(ramp > 0, edge, 1.0)
        return rates(y, a * shape / (1 + lam * np.tanh(y[0])))

    y = np.zeros((2, a.size))
    for i in range(n):
        y = rk4(driven, i * h, y, h)
    count = np.zeros(a.size, dtype=int)
    still_open = np.arange(a.size)
    for _ in range(3000):
        trapped = energy(y) < 0
        count[still_open[trapped]] = np.rint(-y[1, trapped] / np.pi).astype(int)
        still_open, y = still_open[~trapped], y[:, ~trapped]
        if still_open.size == 0:
            return count
        for _ in range(10):
            y = rk4(lambda s, z: rates(z, 0.0), 0.0, y, STEP)
    raise RuntimeError("magnetization not trapped")


# ---------- independent road: vector equation in Cartesian components ------
def cross(p, q):
    return np.array([p[1] * q[2] - p[2] * q[1], p[2] * q[0] - p[0] * q[2],
                     p[0] * q[1] - p[1] * q[0]])


def llg(m, a, damp, aniso, noise=(0.0, 0.0, 0.0)):
    field = np.array([aniso * m[0] + a * m[1] + noise[0],
                      -a * m[0] + noise[1], -m[2] + noise[2]])
    c = cross(m, field)
    return -(c + damp * cross(m, c)) / (1 + damp**2)


def cart_path(m, a, duration, n, damp=alpha, aniso=hk):
    h = duration / n
    path = [m]
    for _ in range(n):
        m = rk4(lambda s, v: llg(v, a, damp, aniso), 0.0, m, h)
        path.append(m)
    return np.array(path)


def along_x(n):
    return np.vstack([np.ones(n), np.zeros(n), np.zeros(n)])


rng = np.random.default_rng(7)
# explicit vector equation satisfies the implicit Gilbert form
m = rng.normal(size=(3, 50))
m /= np.linalg.norm(m, axis=0)
zhat = np.vstack([np.zeros(50), np.zeros(50), np.ones(50)])
heff = np.array([hk * m[0], 0 * m[0], -m[2]])
rate = llg(m, 0.02, alpha, hk)
gilbert = (-cross(m, heff) - 0.02 * cross(m, cross(m, zhat))
           + alpha * cross(m, rate))
assert np.abs(rate - gilbert).max() < 1e-13

# exact balance: change of (u - alpha*phi) = charge + anisotropy integral
a_try, t_try = 1.3 * a_static, 40.0
on = cart_path(along_x(1), a_try, t_try, 400)
off = cart_path(on[-1], 0.0, 100.0, 1000)
azimuth = np.unwrap(np.arctan2(*np.vstack([on, off[1:]])[:, [1, 0], 0].T))
sin2 = np.sin(2 * azimuth)
integral = (simpson(sin2[:401], dx=t_try / 400)
            + simpson(sin2[400:], dx=0.1))
balance_left = np.arctanh(off[-1, 2, 0]) - alpha * azimuth[-1]
balance_right = a_try * t_try + hk / 2 * integral
assert abs(balance_left - balance_right) < 1e-5 * a_try * t_try

# without in-plane anisotropy the total rotation is -a*t/alpha
on = cart_path(along_x(1), a_try, t_try, 200, aniso=0.0)
off = cart_path(on[-1], 0.0, 500.0, 2500, aniso=0.0)
azimuth = np.unwrap(np.arctan2(*np.vstack([on, off[1:]])[:, [1, 0], 0].T))
assert abs(azimuth[-1] / (-a_try * t_try / alpha) - 1) < 1e-4

# static threshold: tilted equilibrium survives below hk/2, not above
tilt = -0.5 * np.arcsin(0.99)
start = np.array([[np.cos(tilt)] * 2, [np.sin(tilt)] * 2, [0.0] * 2])
lowest = cart_path(start, a_static * np.array([0.99, 1.01]),
                   1200.0, 4800)[:, 0].min(axis=0)
assert lowest[0] > 0 and lowest[1] < 0


# undamped threshold for a sudden step, from the exact invariant
def step_condition(x):
    root = np.sqrt(1 + hk)
    return (0.5 * np.log((1 + hk * np.cos(x)**2) / (1 + hk))
            + hk / 2 * np.sin(2 * x) * np.arctan(np.tan(x) / root) / root)


x_saddle = brentq(step_condition, np.pi / 4, np.pi / 2 - 1e-6)
a_undamped = hk / 2 * np.sin(2 * x_saddle)
lowest = cart_path(along_x(2), a_undamped * np.array([0.99, 1.01]),
                   400.0, 2000, damp=0.0)[:, 0].min(axis=0)
assert lowest[0] > 0 and lowest[1] < 0

# damped threshold for a sudden long step, by repeated subdivision
low, high = a_undamped, a_static
for _ in range(3):
    trial = np.linspace(low, high, 41)
    first = int(np.argmax(half_turns(trial, 250.0) >= 1))
    assert first > 0
    low, high = trial[first - 1], trial[first]
a_damped = 0.5 * (low + high)
assert a_undamped < a_damped < a_static

# ---------- map, certificates, boundary count, bisection ----------
ratios = np.array([0.7, 0.8, 0.9, 1.1, 1.3, 1.5, 1.75, 2.0, 2.25, 2.5])
amps = ratios * a_static
t_max = 300 * ps
columns = np.arange(6, 301, 6) * ps
grid = half_turns(np.repeat(amps, columns.size),
                  np.tile(columns, amps.size)).reshape(amps.size, -1)
assert (np.diff(grid, axis=1) >= 0).all()
totals = grid[:, -1]

y = np.zeros((2, amps.size))
n_path = int(t_max / 0.1)
min_mz, max_e = np.full(amps.size, np.inf), np.full(amps.size, -np.inf)
for _ in range(n_path):
    y = rk4(lambda s, z: rates(z, amps), 0.0, y, t_max / n_path)
    min_mz = np.minimum(min_mz, np.tanh(y[0]))
    max_e = np.maximum(max_e, energy(y))
complete, never = min_mz > 0, max_e < 0
assert (complete | never).all()
assert (totals[never] == 0).all()

ref = int(np.argmin(abs(ratios - 1.5)))
K = int(totals[ref])
ramp_time, asym = 10 * ps, eta**2
row_id = np.repeat(np.arange(amps.size), totals)
k_row = np.concatenate([np.arange(1, n + 1) for n in totals])
k_ref = np.arange(1, K + 1)
a_all = np.concatenate([amps[row_id], np.full(2 * K, amps[ref])])
k_all = np.concatenate([k_row, k_ref, k_ref])
ramps = np.concatenate([np.zeros(k_row.size), np.full(K, ramp_time), np.zeros(K)])
lams = np.concatenate([np.zeros(k_row.size + K), np.full(K, asym)])
lo = np.zeros(a_all.size)
hi = np.where((ramps > 0) | (lams > 0), 1.3 * t_max, t_max)
assert (half_turns(a_all, hi, ramps, lams) >= k_all).all()
for _ in range(20):
    mid = 0.5 * (lo + hi)
    above = half_turns(a_all, mid, ramps, lams) >= k_all
    lo, hi = np.where(above, lo, mid), np.where(above, mid, hi)
edge = 0.5 * (lo + hi)
row_edges = [edge[:k_row.size][row_id == i] for i in range(amps.size)]
t_ref = row_edges[ref]
t_ramp, t_asym = edge[k_row.size:k_row.size + K], edge[k_row.size + K:]

# final states from the vector equation on dense duration grids
dense = (np.arange(120) + 0.5) / 120 * t_max
for i in (ref, amps.size - 1):
    after = cart_path(along_x(120), amps[i], dense, 400)[-1]
    final = cart_path(after, 0.0, 350.0, 1750)[-1]
    assert (0.5 * final[2]**2 - 0.5 * hk * final[0]**2 < 0).all()
    expected = np.searchsorted(row_edges[i], dense) % 2
    assert ((final[0] < 0) == (expected == 1)).all()
    assert np.count_nonzero(np.diff(np.sign(final[0]))) == totals[i]

# late boundary spacing against the charge per half turn in SI units
charge = (2 * np.pi * const.e * alpha * Ms * thick
          / (const.hbar * eta * gamma))
spacing_law = charge / (amps[ref] * J_unit) / time_unit
late = np.linspace(250 - 3.5 * spacing_law, 250, 700)
jumps = late[1:][np.diff(half_turns(amps[ref], late)) > 0]
late_spacing = (jumps[-1] - jumps[0]) / (jumps.size - 1)
assert abs(late_spacing / spacing_law - 1) < 0.02   # grid step is 0.5 %


def naive_bisection(edges):
    """Plain bisection on the sign of m_x; returns index of the edge found."""
    def state(t):
        return np.searchsorted(edges, t) % 2
    left, right = 0.0, t_max
    if state(left) == state(right):
        return 0
    for _ in range(40):
        middle = 0.5 * (left + right)
        if state(middle) == state(left):
            left = middle
        else:
            right = middle
    return int(np.argmin(abs(edges - left))) + 1


coarse = np.arange(0, 301, 50) * ps
coarse_seen = np.count_nonzero(np.diff(np.searchsorted(row_edges[-1], coarse) % 2))
a_scan = np.linspace(0.5, 2.5, 401) * a_static
N_scan = half_turns(a_scan, 150 * ps)


# ---------- thermal noise: stochastic Heun integration ----------
def thermal_run(m, a, duration, n):
    h = duration / n
    for _ in range(n):
        noise = rng.normal(size=m.shape) * np.sqrt(2 * alpha * eps / h)
        k1 = llg(m, a, alpha, hk, noise)
        k2 = llg(m + h * k1, a, alpha, hk, noise)
        m = m + 0.5 * h * (k1 + k2)
        m = m / np.sqrt((m**2).sum(axis=0))
    return m


warm = thermal_run(along_x(1500), 0.0, 220.0, 2200)
assert abs(np.mean(warm[1]**2) / (eps / hk) - 1) < 0.15   # sampling error 4 %
assert abs(np.mean(warm[2]**2) / (eps / (1 + hk)) - 1) < 0.15
samples = 400
centres = 0.5 * (t_ref[:-1] + t_ref[1:])
hot = np.tile(warm[:, :samples], (1, centres.size))
hot = thermal_run(hot, amps[ref], np.repeat(centres, samples), 900)
hot = thermal_run(hot, 0.0, 250.0, 2500)
wanted = np.repeat((-1.0)**k_ref[:-1], samples)
correct = (hot[0] * wanted > 0).reshape(-1, samples).mean(axis=1)

# ---------- other neglected effects, rough cobalt values ----------
J_ref = amps[ref] * J_unit
oersted = const.mu_0 * J_ref * np.sqrt(long_ax * short_ax) / 4
resistivity, heat_capacity, stiffness = 2e-7, 3.7e6, 3e-11
K_cubic, grain = 6e4, 10e-9
heating = resistivity * J_ref**2 * 300e-12 / heat_capacity
grains = np.pi / 4 * long_ax * short_ax / grain**2
# scale only: averaging over cubic axis directions leaves an rms transverse
# field about seven times smaller
crystal = 2 * K_cubic / Ms / np.sqrt(grains)
exchange_length = np.sqrt(2 * stiffness / (const.mu_0 * Ms**2))

MA = 1e-10
print(f"Co layer: Ms {Ms/1e6:.2f} MA/m, {long_ax*1e9:.0f} x {short_ax*1e9:.0f}"
      f" x {thick*1e9:.0f} nm")
print(f"damping {alpha}, torque efficiency {eta}, temperature {temperature:.0f} K")
print(f"ellipsoid demagnetizing factors x, y, z: {Nx:.4f} {Ny:.4f} {Nz:.4f}")
print(f"mu0*Hd {const.mu_0*Hd:.3f} T, in-plane anisotropy field of the ellipsoid "
      f"{const.mu_0*Hd*hk*1e3:.1f} mT, hk {hk:.5f}")
print(f"time unit {time_unit*1e12:.3f} ps, current unit a=1: {J_unit*MA:.0f} MA/cm2")
print(f"energy barrier {hk/(2*eps):.1f} kT")
print(f"static threshold a {a_static:.5f}, J {a_static*J_unit*MA:.2f} MA/cm2")
print(f"sudden step, no damping: J {a_undamped*J_unit*MA:.2f} MA/cm2, "
      f"ratio to static {a_undamped/a_static:.4f}")
print(f"sudden step, damped: J {a_damped*J_unit*MA:.2f} MA/cm2, "
      f"ratio to static {a_damped/a_static:.4f}")
print(f"charge per half turn {charge*0.1:.3f} mC/cm2")
print("map: # = switched, . = not; columns 6 to 300 ps in steps of 6 ps")
for i in range(amps.size):
    print(f"{amps[i]*J_unit*MA:6.1f} MA/cm2 "
          + "".join("#" if n % 2 else "." for n in grid[i]))
print("J/Jstatic, boundaries, first (ps), last (ps), edge no. by sign bisection")
for i in range(amps.size):
    e = row_edges[i] / ps
    ends = f"{e[0]:7.2f} {e[-1]:7.2f}" if e.size else "   none    none"
    found = naive_bisection(row_edges[i]) if e.size else 0
    print(f"{ratios[i]:5.2f} {totals[i]:3d} {ends}  {found if found else 'none'}")
print(f"row 2.5, sign scan in 50 ps steps sees {coarse_seen} changes "
      f"of {totals[-1]}")
print(f"150 ps, J 0.5 to 2.5 static: {np.count_nonzero(np.diff(N_scan % 2))} "
      f"sign changes, {np.count_nonzero(np.diff(N_scan) < 0)} drops of N")
print(f"row 1.5 (J {J_ref*MA:.2f} MA/cm2): k, t_k (ps), charge/half-turn charge,")
print("  shift by 10 ps edges (ps), by torque asymmetry (ps), correct at 300 K")
for j in range(K):
    p = f"{correct[j]:.3f}" if j < K - 1 else "-"
    print(f"{j+1:2d} {t_ref[j]/ps:7.2f} {t_ref[j]/spacing_law:6.3f} "
          f"{(t_ramp[j]-t_ref[j])/ps:6.2f} {(t_asym[j]-t_ref[j])/ps:6.2f}  {p}")
print(f"late spacing {late_spacing/ps:.2f} ps, charge law {spacing_law/ps:.2f} ps")
print(f"Oersted field at rim {oersted*1e3:.1f} mT, heating in 300 ps {heating:.1f} K")
print(f"crystal anisotropy scale before averaging over axis directions {crystal*1e3:.0f} mT")
print(f"exchange length {exchange_length*1e9:.1f} nm")
print("all assertions hold")
```

It prints:

```
Co layer: Ms 1.40 MA/m, 110 x 80 x 3 nm
damping 0.03, torque efficiency 0.35, temperature 300 K
ellipsoid demagnetizing factors x, y, z: 0.0189 0.0303 0.9509
mu0*Hd 1.620 T, in-plane anisotropy field of the ellipsoid 20.0 mT, hk 0.01236
time unit 3.506 ps, current unit a=1: 5906 MA/cm2
energy barrier 70.2 kT
static threshold a 0.00618, J 36.50 MA/cm2
sudden step, no damping: J 26.47 MA/cm2, ratio to static 0.7253
sudden step, damped: J 31.14 MA/cm2, ratio to static 0.8532
charge per half turn 1.952 mC/cm2
map: # = switched, . = not; columns 6 to 300 ps in steps of 6 ps
  25.5 MA/cm2 ..................................................
  29.2 MA/cm2 ..................................................
  32.8 MA/cm2 .............................#############........
  40.1 MA/cm2 ................##########........########........
  47.4 MA/cm2 ............#########......#######.......#######..
  54.7 MA/cm2 ..........#######......######......######......###
  63.9 MA/cm2 ........######.....#####.....#####.....######.....
  73.0 MA/cm2 .......#####....#####....#####....#####....####...
  82.1 MA/cm2 ......####....####....####....####....####....####
  91.2 MA/cm2 .....####....###....###....###....####...####...##
J/Jstatic, boundaries, first (ps), last (ps), edge no. by sign bisection
 0.70   0    none    none  none
 0.80   0    none    none  none
 0.90   2  179.04  253.85  none
 1.10   4  100.62  257.60  none
 1.30   6   75.95  291.07  none
 1.50   7   62.10  282.70  1
 1.75   8   51.06  270.14  none
 2.00  10   43.57  287.90  none
 2.25  11   38.10  278.71  5
 2.50  13   33.90  292.76  9
row 2.5, sign scan in 50 ps steps sees 3 changes of 13
150 ps, J 0.5 to 2.5 static: 6 sign changes, 0 drops of N
row 1.5 (J 54.75 MA/cm2): k, t_k (ps), charge/half-turn charge,
  shift by 10 ps edges (ps), by torque asymmetry (ps), correct at 300 K
 1   62.10  1.742   0.23   0.54  0.985
 2  105.52  2.960   0.11   1.11  0.943
 3  139.30  3.908   0.19   1.83  0.945
 4  176.04  4.938   0.14   2.66  0.922
 5  211.83  5.942   0.13   3.76  0.895
 6  247.19  6.934   0.16   4.90  0.917
 7  282.70  7.930   0.17   6.00  -
late spacing 35.70 ps, charge law 35.65 ps
Oersted field at rim 16.1 mT, heating in 300 ps 4.9 K
crystal anisotropy scale before averaging over axis directions 10 mT
exchange length 4.9 nm
all assertions hold
```
